# Flat-band lever arm and the exponent of oxide-trap noise: a program that tests the result

```python
"""
Result under test: oxide traps uniform in depth x and in energy, filled and
emptied from the channel by tunnelling with tau = tau0*exp(x/lam), and weighted
by the flat-band lever arm 1 - x/t, give noise S(f) with local exponent
    gamma = -dlnS/dlnf = 1 - 2*lam/(t - xf)   (leading order in lam/(t - xf)),
where xf is the probed depth, 2*pi*f*tau(xf) = 1, and t is the oxide thickness.
lam: decay length of the tunnelling rate; D = t - xf.
Lengths are in angstrom and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq

bohr = sc.physical_constants["Bohr radius"][0] * 1e10
hartree = sc.physical_constants["Hartree energy in eV"][0]

# Rough typical parameters of a thick-oxide silicon transistor
thick, thin = 100.0, 40.0
barrier, mass, tau0, temperature = 3.1, 0.42, 1e-10, 300.0
eps_r, area = 3.9, 1e10                  # area in angstrom^2
density_cm = 1e17                        # traps per eV per cm^3
density = density_cm * 1e-24             # traps per eV per angstrom^3
kT = sc.k * temperature / sc.e
lam = bohr / (2 * np.sqrt(2 * mass * barrier / hartree))

nodes, node_weights = np.polynomial.legendre.leggauss(1000)


def probed_depth(f, tau_start=tau0):
    return -lam * np.log(2 * np.pi * f * tau_start)


def channel_tau(x):
    return tau0 * np.exp(x / lam)


def depth_integral(f, t, amplitude, tau_of_x=channel_tau):
    """Integral over oxide depth of amplitude^2 times the Lorentzian."""
    x = 0.5 * t * (nodes + 1)
    tau = tau_of_x(x)
    lorentzian = 4 * tau / (1 + (2 * np.pi * f * tau)**2)
    return 0.5 * t * np.sum(node_weights * amplitude(x)**2 * lorentzian)


def exponent(f, t, amplitude, tau_of_x=channel_tau, step=0.01):
    up = depth_integral(f * np.exp(step), t, amplitude, tau_of_x)
    down = depth_integral(f * np.exp(-step), t, amplitude, tau_of_x)
    return -np.log(up / down) / (2 * step)


def lever(t):
    return lambda x: 1 - x / t


# Lever arm from a discretized Poisson equation between two plates
cells = 100
h = 1 / cells
laplace = (np.diag(-2 * np.ones(cells - 1)) + np.diag(np.ones(cells - 2), 1)
           + np.diag(np.ones(cells - 2), -1)) / h**2
gate_source = np.zeros(cells - 1)
gate_source[-1] = -1 / h**2              # unit gate voltage, no oxide charge
capacitance = np.linalg.solve(laplace, gate_source)[0] / h
for j in (10, 37, 80):
    charge_source = np.zeros(cells - 1)
    charge_source[j - 1] = -1 / h        # unit sheet charge at x/t = j*h
    induced = np.linalg.solve(laplace, charge_source)[0] / h
    assert abs(induced / capacitance - (1 - j * h)) < 1e-9

# Squared tunnel coupling from level splittings of a double well (atomic units)
grid_step, well_height = 0.05, 0.15


def two_levels(separation):
    outside = np.full(1200, well_height)
    well = np.zeros(200)
    gap = np.full(round(separation / grid_step), well_height)
    potential = np.concatenate([outside, well, gap, well, outside])
    hop = 1 / (2 * mass * grid_step**2)
    return eigh_tridiagonal(potential + 2 * hop,
                            np.full(len(potential) - 1, -hop),
                            eigvals_only=True, select="i", select_range=(0, 1))


near, far = two_levels(20.0), two_levels(30.0)
rate_decay = 2 * np.log((near[1] - near[0]) / (far[1] - far[0])) / 10.0
level = 0.25 * (near.sum() + far.sum())
expected_decay = 2 * np.sqrt(2 * mass * (well_height - level))
assert abs(rate_decay / expected_decay - 1) < 3e-3

# Two-state noise: cosine transform of the master-equation correlation
capture, emission, omega_test = 0.3, 0.9, 1.7
generator = np.array([[-capture, emission], [capture, -emission]])
time = np.linspace(0, 25, 2501)
propagator = expm(generator * (time[1] - time[0]))
state, occupied = np.array([0.0, 1.0]), []
for _ in time:
    occupied.append(state[1])
    state = propagator @ state
p = capture / (capture + emission)
correlation = p * np.array(occupied) - p**2
transform = 4 * simpson(correlation * np.cos(omega_test * time), x=time)
tau_test = 1 / (capture + emission)
lorentz_test = 4 * p * (1 - p) * tau_test / (1 + (omega_test * tau_test)**2)
assert abs(transform / lorentz_test - 1) < 1e-5


def fermi(e):
    return 1 / (1 + np.exp(e / kT))


window = quad(lambda e: fermi(e) * (1 - fermi(e)), -30 * kT, 30 * kT)[0]
assert abs(window / kT - 1) < 1e-7

# Closed spectrum and exponent against depth quadrature
frequencies = (1.0, 100.0, 1e4)
table = []
for f in frequencies:
    xf = probed_depth(f)
    D = thick - xf
    bracket = (D / thick)**2 + (np.pi * lam / (2 * thick))**2
    numeric = depth_integral(f, thick, lever(thick)) * f / lam
    assert abs(numeric / bracket - 1) < 2e-5
    gamma_num = exponent(f, thick, lever(thick))
    gamma_lead = 1 - 2 * lam / D
    gamma_closed = 1 - 2 * lam * D / (D**2 + (np.pi * lam / 2)**2)
    assert abs(gamma_num - gamma_closed) < 1e-5
    assert abs(gamma_num - gamma_lead) < 2e-5
    table.append((f, xf, gamma_lead, gamma_num))
x1, gamma1, numeric1 = table[0][1:]
D1 = thick - x1
leading_error = numeric1 - gamma1
assert abs(leading_error / (np.pi**2 / 2 * (lam / D1)**3) - 1) < 0.01

# Edge corrections, on a short oxide where they can be seen
edge_t, edge_f = 14 * lam, np.exp(-6) / (2 * np.pi * tau0)
a = 1 / 14
edge_form = ((8 / 14)**2 + (np.pi * a / 2)**2
             - 2 / np.pi * np.exp(-6) * (1 + 2 * a + 2 * a**2)
             - 4 / np.pi * a**2 * np.exp(-8))
edge_num = depth_integral(edge_f, edge_t, lever(edge_t)) * edge_f / lam
assert abs(edge_num - edge_form) < 1e-7

# Cause: constant lever arm, and a density gradient that cancels the deviation
gamma_flat = exponent(1.0, thick, np.ones_like)
assert abs(gamma_flat - 1) < 1e-7
gamma_cancel = exponent(1.0, thick,
                        lambda x: (1 - x / thick) * np.exp(x / D1))
assert abs(gamma_cancel - 1) < 3e-5

# Absolute noise at 1 Hz: SI quadrature against the atomic-unit formula
cox = eps_r * sc.epsilon_0 / (thick * 1e-10)             # F/m^2
single_shift = sc.e / (cox * area * 1e-20)               # V
noise_si = (single_shift**2 * area * kT * density
            * depth_integral(1.0, thick, lever(thick)))
t_au, lam_au, area_au = thick / bohr, lam / bohr, area / bohr**2
density_au = density * hartree * bohr**3
noise_au = ((4 * np.pi * t_au / eps_r)**2 * (kT / hartree) * density_au
            * lam_au / area_au
            * ((D1 / thick)**2 + (np.pi * lam / (2 * thick))**2))
assert abs(noise_au * hartree**2 / noise_si - 1) < 1e-6


# Neglected effect: exchange with the gate, equal traps at both interfaces;
# gate and channel share one Fermi level and have states at every trap energy
def both_tau(t):
    return lambda x: tau0 / (np.exp(-x / lam) + np.exp(-(t - x) / lam))


def gate_formula(f, t):
    """Valid while the probed depth is several lam short of mid-oxide."""
    s = probed_depth(f) / t
    return 1 - 2 * lam / t * (1 - 2 * s) / ((1 - s)**2 + s**2)


gate_thick = exponent(1.0, thick, lever(thick), both_tau(thick))
assert abs(gate_thick - gate_formula(1.0, thick)) < 3e-5
thin_rows = []
for f in (1.0, 100.0):
    lead = 1 - 2 * lam / (thin - probed_depth(f))
    channel_only = exponent(f, thin, lever(thin))
    with_gate = exponent(f, thin, lever(thin), both_tau(thin))
    assert abs(channel_only - lead) < 5e-4
    thin_rows.append((f, lead, channel_only, with_gate))
# At 100 Hz, well above the slowest trap rate, the gate side more than halves
# the deviation; at much higher frequency it takes away a smaller share
assert abs(thin_rows[1][3] - gate_formula(100.0, thin)) < 3e-4
assert 1 - thin_rows[1][3] < 0.5 * (1 - thin_rows[1][2])
# Flattening by the longest time constant, isolated by a constant lever arm
longest_tau = both_tau(thin)(thin / 2)
q = (2 * np.exp(-thin / (2 * lam)) / (2 * np.pi * tau0))**2
gamma_rolloff = exponent(1.0, thin, np.ones_like, both_tau(thin))
assert abs(gamma_rolloff - (1 - q / (1 + q))) < 1e-5

# Neglected effect: oxide field lowers the barrier with depth
field_mv = 0.6                           # MV/cm
field = field_mv * 0.01                  # V/angstrom


def field_action(x):
    return (2 * barrier / (3 * field * lam)
            * (1 - (1 - field * x / barrier)**1.5))


gamma_field = exponent(1.0, thick, lever(thick),
                       lambda x: tau0 * np.exp(field_action(x)))
x_field = brentq(lambda x: field_action(x) + np.log(2 * np.pi * tau0), 0, thick)
local_barrier = barrier - field * x_field
lam_field = lam * np.sqrt(barrier / local_barrier)
field_formula = (1 - 2 * lam_field / (thick - x_field)
                 + lam_field * field / (2 * local_barrier))
assert abs(gamma_field - field_formula) < 2e-5

# Neglected effect: trap charge also changes the mobility (rough model)
scatter, mobility, overdrive, reach = 1e4, 300.0, 0.1, 20.0
mobility_term = scatter * mobility * cox * 1e-4 * overdrive
gamma_mob = [exponent(1.0, thick, lambda x, sign=sign: 1 - x / thick
                      + sign * mobility_term * np.exp(-x / reach))
             for sign in (1, -1)]

# Neglected effect: thermally activated capture (shallower, so the missing
# traps beyond the interface add to the exponent: a small visible term at 1 Hz,
# a large one once the probed depth is within a few lam of the interface)
activation = 0.3
tau_active = tau0 * np.exp(activation / kT)
x_active = probed_depth(1.0, tau_active)
gamma_active = exponent(1.0, thick, lever(thick),
                        lambda x: tau_active * np.exp(x / lam))
ratio = lam / thick
edge_active = (2 / np.pi * np.exp(-x_active / lam)
               * (1 + 2 * ratio + 2 * ratio**2) / (1 - x_active / thick)**2)
active_formula = 1 - 2 * lam / (thick - x_active) + edge_active
assert abs(gamma_active - active_formula) < 2e-5

# Neglected effect: finite number of traps, sampled device by device
traps_per_fold = kT * density * lam * area
scatter_formula = 1 / (3 * np.pi * np.sqrt(traps_per_fold))
rng = np.random.default_rng(7)
devices, half_range = 1500, 10.0
samples = np.empty(devices)
for i in range(devices):
    count = rng.poisson(traps_per_fold * (2 * half_range)**2)
    u = rng.uniform(-half_range, half_range, count)
    energy = rng.uniform(-half_range, half_range, count)
    strength = ((1 - (x1 + lam * u) / thick)**2
                / (4 * np.cosh(energy / 2)**2 * np.cosh(u)))
    samples[i] = 1 + np.sum(strength * np.tanh(u)) / np.sum(strength)
scatter_num = samples.std(ddof=1)
assert abs(scatter_num / scatter_formula - 1) < 0.08
assert abs(samples.mean() - gamma1) < 4 * scatter_num / np.sqrt(devices)
devices_needed = int(np.ceil((scatter_formula / (0.1 * (1 - gamma1)))**2))

print(f"oxide thickness: {thick:.0f} angstrom")
print(f"barrier: {barrier:.1f} eV; tunnelling mass: {mass:.2f} m_e")
print(f"tau0: {tau0:.1e} s; temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"trap density: {density_cm:.1e} per eV per cm^3")
print(f"gate area: {area:.1e} angstrom^2 = {area*1e-8:.0f} um^2")
print(f"relative permittivity of oxide: {eps_r:.1f}")
print(f"decay length lambda: {lam:.4f} angstrom")
for f, xf, lead, num in table:
    print(f"f = {f:.0f} Hz: probed depth {xf:.3f} angstrom")
    print(f"  exponent: formula {lead:.6f}, quadrature {num:.6f}")
print(f"probed depth at 1 Hz: {x1/10:.4f} nm")
print(f"distance D to gate at 1 Hz: {D1:.3f} angstrom")
print(f"lever arm at 1 Hz: {D1/thick:.4f}")
print(f"quadrature minus leading formula, 1 Hz: {leading_error:.2e}")
print(f"exponent with constant lever arm: {gamma_flat:.6f}")
print(f"cancelling density e-fold length: {D1/2:.2f} angstrom")
print(f"exponent with that density profile: {gamma_cancel:.6f}")
print(f"shift by one charge at interface: {single_shift:.3e} V")
print(f"flat-band noise at 1 Hz: {noise_si:.3e} V^2/Hz")
print("Neglected effects, at 1 Hz unless another frequency is given")
print(f"gate exchange, {thick:.0f} angstrom: exponent {gate_thick:.5f}")
for f, lead, channel_only, with_gate in thin_rows:
    print(f"{thin:.0f} angstrom oxide, {f:.0f} Hz: leading formula {lead:.5f}")
    print(f"  channel only {channel_only:.5f}, with gate {with_gate:.5f}")
print(f"{thin:.0f} angstrom, longest time constant: {longest_tau:.3f} s")
print(f"  constant lever arm with gate, 1 Hz: {gamma_rolloff:.5f}")
print(f"oxide field: {field_mv:.1f} MV/cm")
print(f"  probed depth {x_field:.3f} angstrom, exponent {gamma_field:.5f}")
print(f"mobility inputs: scattering {scatter:.0e} V s/C,")
print(f"  mobility {mobility:.0f} cm^2/Vs, overdrive {overdrive:.1f} V,")
print(f"  decay {reach:.0f} angstrom; amplitude {mobility_term:.4f}")
print(f"  exponent: same sign {gamma_mob[0]:.5f}, opposite {gamma_mob[1]:.5f}")
print(f"capture activation energy: {activation:.1f} eV")
print(f"  probed depth {x_active:.3f} angstrom, exponent {gamma_active:.5f}")
print(f"trap number n = kT*N*lambda*A: {traps_per_fold:.2f}")
print(f"device scatter of exponent: formula {scatter_formula:.5f}")
print(f"  sampled {scatter_num:.5f} over {devices} devices")
print(f"devices for mean error of 10% of deviation: {devices_needed}")
print("verified")
```

Printed output:

```
oxide thickness: 100 angstrom
barrier: 3.1 eV; tunnelling mass: 0.42 m_e
tau0: 1.0e-10 s; temperature: 300 K
thermal energy kT: 0.02585 eV
trap density: 1.0e+17 per eV per cm^3
gate area: 1.0e+10 angstrom^2 = 100 um^2
relative permittivity of oxide: 3.9
decay length lambda: 0.8553 angstrom
f = 1 Hz: probed depth 18.122 angstrom
  exponent: formula 0.979107, quadrature 0.979113
f = 100 Hz: probed depth 14.184 angstrom
  exponent: formula 0.980066, quadrature 0.980071
f = 10000 Hz: probed depth 10.245 angstrom
  exponent: formula 0.980941, quadrature 0.980950
probed depth at 1 Hz: 1.8122 nm
distance D to gate at 1 Hz: 81.878 angstrom
lever arm at 1 Hz: 0.8188
quadrature minus leading formula, 1 Hz: 5.62e-06
exponent with constant lever arm: 1.000000
cancelling density e-fold length: 40.94 angstrom
exponent with that density profile: 0.999994
shift by one charge at interface: 4.640e-07 V
flat-band noise at 1 Hz: 3.192e-12 V^2/Hz
Neglected effects, at 1 Hz unless another frequency is given
gate exchange, 100 angstrom: exponent 0.98450
40 angstrom oxide, 1 Hz: leading formula 0.92181
  channel only 0.92210, with gate 0.94498
40 angstrom oxide, 100 Hz: leading formula 0.93374
  channel only 0.93392, with gate 0.97716
40 angstrom, longest time constant: 0.715 s
  constant lever arm with gate, 1 Hz: 0.95276
oxide field: 0.6 MV/cm
  probed depth 18.285 angstrom, exponent 0.97956
mobility inputs: scattering 1e+04 V s/C,
  mobility 300 cm^2/Vs, overdrive 0.1 V,
  decay 20 angstrom; amplitude 0.1036
  exponent: same sign 0.97596, opposite 0.98261
capture activation energy: 0.3 eV
  probed depth 8.197 angstrom, exponent 0.98142
trap number n = kT*N*lambda*A: 22.11
device scatter of exponent: formula 0.02256
  sampled 0.02319 over 1500 devices
devices for mean error of 10% of deviation: 117
verified
```
